# Field acceleration of oxide breakdown from an effective dipole

## Problem

In the thermochemical model of dielectric breakdown, an oxide film fails when a fixed fraction $F$ of its weak bonds has broken. Each bond breaks independently and irreversibly, by thermal activation along one coordinate $s$ with constant inertia $I$. In a macroscopic oxide field $E$ the energy along this coordinate is

$$V(s,E)=U(s)-E\,m(s),$$

where $m(s)$ is the moment that couples to the macroscopic field, taken along the field. The bond starts in a well of $V$ and breaks on crossing the barrier top $s_b$. The barrier is many $k_BT$ high, and the rate is that of classical transition-state theory. The field acceleration is defined with the natural logarithm, at fixed temperature:

$$\gamma=-\frac{\partial \ln t_{BD}}{\partial E}.$$

1. Express $\gamma$ through the moment $m(s)$, and so identify the effective dipole $p_{\rm eff}$.
2. Evaluate $\gamma$ for $p_{\rm eff}=13\ e\,\text{Å}$ at 300 K. What is the slope in decades, and what is $\gamma$ at 400 K for the same dipole?
3. The field acting on a bond differs from the macroscopic field. Estimate the ratio for cubic surroundings with relative permittivity $\kappa=3.9$. Which bare dipole corresponds to $13\ e\,\text{Å}$?
4. A film lives 100 s at 9 MV/cm and 300 K. Project its lifetime to 6 MV/cm with constant $\gamma$, and find how an uncertainty of $0.5\ e\,\text{Å}$ in the dipole affects the result.
5. Take $U=W(3s^2-2s^3)$ and $m=Ms$, with $W=3$ eV and $M$ chosen so that $p_{\rm eff}=13\ e\,\text{Å}$ at 9 MV/cm. Is $\gamma$ constant in this model, and how does the projection change?

The dipole, the permittivity and the stress data are given model parameters.

## Solution

### 1. From the failure time to the dipole

The unbroken fraction $n$ obeys $dn/dt=-kn$ with $n(0)=1$, so $n=e^{-kt}$. Failure occurs at $n=1-F$, which gives

$$t_{BD}=\frac{-\ln(1-F)}{k}.$$

Since $F$ does not depend on the field, $\gamma=\partial\ln k/\partial E$. If $F$ did vary with field, its derivative would add a term to $\gamma$.

The rate $k$ is the one-way thermal flux through $s_b$. For a bond in its well, the probability density at $s_b$ is $e^{-V(s_b,E)/k_BT}/Z$, with

$$Z(E)=\int_{s_a}^{s_b(E)}e^{-V(s,E)/k_BT}\,ds .$$

The lower limit $s_a$ is a fixed point high on the repulsive wall. The velocity $v=\dot s$ has the Maxwell distribution. Averaged over all velocities, with inward motion counted as zero, the outward velocity is

$$\sqrt{\frac{I}{2\pi k_BT}}\int_0^\infty v\,e^{-Iv^2/2k_BT}\,dv
=\sqrt{\frac{I}{2\pi k_BT}}\;\frac{k_BT}{I}=\sqrt{\frac{k_BT}{2\pi I}} .$$

The product of the density and this average is the rate:

$$k=\sqrt{\frac{k_BT}{2\pi I}}\;\frac{e^{-V(s_b,E)/k_BT}}{Z}.$$

Now differentiate $\ln k$ with respect to $E$. The square root is constant. The energy at the barrier top changes both because $E$ appears in $V$ and because $s_b$ moves:

$$\frac{d}{dE}V(s_b,E)=V'(s_b)\frac{ds_b}{dE}-m(s_b)=-m(s_b),$$

where a prime denotes $\partial/\partial s$, and $V'(s_b)=0$ because $s_b$ is a maximum. For the well,

$$\frac{1}{Z}\frac{dZ}{dE}=\frac{\langle m\rangle}{k_BT}+\frac{ds_b}{dE}\,\frac{e^{-V(s_b,E)/k_BT}}{Z},$$

where $\langle m\rangle$ is the thermal mean in the well. The last term comes from the moving upper limit. It carries the Boltzmann factor of the barrier and is negligible here: for the 1.70 eV barrier found in part 5, this factor is about $e^{-66}$. Therefore

$$\boxed{\;\gamma=\frac{p_{\rm eff}}{k_BT},\qquad p_{\rm eff}=m(s_b)-\langle m\rangle\;}$$

The effective dipole is thus a difference of moments between the barrier top and the intact bond. A permanent moment that is the same in both states cancels. The sign is positive when the field favours the barrier configuration, and the lifetime then falls as the field rises.

A single rate $k$ presumes that all weak bonds have the same moment along the field. Suppose instead that they are randomly oriented, with dipole difference $p\cos\theta$ and $pE\gg k_BT$. The best-aligned bonds then break first, and at failure roughly those with $\cos\theta>1-2F$ are gone. This gives $\gamma\approx(1-2F)\,p/k_BT$, which is close to the aligned value only for small $F$.

If $p_{\rm eff}$ is independent of field, integration gives the linear law $\ln t_{BD}=\text{const}-\gamma E$. Irreversibility is assumed here. If broken bonds could re-form, the net loss would also depend on the re-forming rate, and more strongly the larger the broken fraction: with equal rate constants for both directions, the failure time would rise by only 0.5 % at $F=0.01$, but by 58 % at $F=0.4$.

### 2. The numerical value

In SI units the dipole is $p_{\rm eff}=2.0828\times10^{-28}$ C m, and at 300 K $k_BT=4.1419\times10^{-21}$ J. Because 1 J = 1 C V, the quotient has the unit m/V:

$$\gamma=\frac{2.0828\times10^{-28}}{4.1419\times10^{-21}}\ \frac{\text{m}}{\text{V}}
=5.029\times10^{-8}\ \frac{\text{m}}{\text{V}} .$$

One MV/cm is $10^8$ V/m, so $\gamma=5.03$ per MV/cm, or about 5.0 at the precision of the dipole. Each additional MV/cm shortens the lifetime by a factor $e^{5.029}\approx153$.

On a decadic lifetime plot the slope is $5.029/\ln 10=2.18$ decades per MV/cm. The value 5.0 therefore belongs to the natural logarithm.

The same result can be read as an energy. The activation free energy, meaning the field-dependent part of $-k_BT\ln k$, falls by $p_{\rm eff}\,\Delta E$. For 1 MV/cm this is 0.130 eV, about five times the thermal energy of 0.02585 eV.

With the dipole held fixed, $\gamma\propto1/T$. At 400 K it is $5.029\times300/400=3.77$ per MV/cm. A value of $\gamma$ measured at one temperature cannot be carried unchanged to another within this model.

### 3. The local field

Let the bond have a bare moment $\mu(s)$ that couples to the local field $E_{\rm loc}=LE$. Then $-\mu E_{\rm loc}=-(L\mu)E$, so $m=L\mu$. The effective dipole already contains the factor $L$.

To estimate $L$, cut a sphere of radius $R$ around the bond out of the uniformly polarized dielectric. The outward normal of the dielectric points into the cavity, so the surface charge density at polar angle $\theta$ from the polarization $P$ is $-P\cos\theta$. The field of a positive charge at that angle has the component $-\cos\theta$ along $P$ at the centre. The two minus signs cancel, and the surface charge contributes

$$\int_0^\pi\frac{P\cos^2\theta}{4\pi\varepsilon_0R^2}\,2\pi R^2\sin\theta\,d\theta
=\frac{P}{2\varepsilon_0}\cdot\frac23=\frac{P}{3\varepsilon_0}.$$

The dipoles inside the sphere must be added back. For equal parallel dipoles on a cubic lattice, with the centre at a lattice site, their field at the centre is proportional to $\sum(3z^2-r^2)/r^5$. Cubic symmetry makes the sums of $x^2/r^5$, $y^2/r^5$ and $z^2/r^5$ equal, so the total vanishes. With $P=\varepsilon_0(\kappa-1)E$,

$$L=\frac{E_{\rm loc}}{E}=1+\frac{\kappa-1}{3}=\frac{\kappa+2}{3}=\frac{5.9}{3}=1.967 .$$

The corresponding bare dipole difference is $13/1.967=6.61\ e\,\text{Å}$. If $13\ e\,\text{Å}$ were itself the bare value, $\gamma$ would be $5.029\times1.967=9.89$ per MV/cm. A quoted dipole therefore determines $\gamma$ only once it is known which field it multiplies.

The cancellation needs a centre of cubic symmetry and equal dipoles around it. It fails at a point of lower symmetry, such as the midpoint between two neighbours, and $L$ also changes if the site is less polarizable than its host. For a bond in an amorphous oxide $L$ is therefore only an estimate. Even the bare value is large: it equals one elementary charge displaced by 6.6 Å, several times a Si–O bond length of roughly 1.6 Å. The number $13\ e\,\text{Å}$ is best treated as a parameter of the lifetime law, since nothing in this derivation predicts it from the structure of a bond.

### 4. Projection with constant $\gamma$

Integrating the definition of $\gamma$ from the use field $E_u$ to the stress field $E_s$ gives

$$t(E_u)=t(E_s)\,e^{\gamma(E_s-E_u)} .$$

The exponent is $5.0286\times(9-6)=15.086$, and its exponential is $3.56\times10^6$. The projected lifetime is

$$t(6\ \text{MV/cm})=100\ \text{s}\times3.56\times10^6=3.56\times10^8\ \text{s}\approx11\ \text{years}.$$

A change $\delta p$ of the dipole changes the exponent by $\delta p\,(E_s-E_u)/k_BT$. For $\delta p=0.5\ e\,\text{Å}$ this is $15.086\times0.5/13=0.58$, a factor of 1.8 in lifetime. The projection is $2.0\times10^8$ s for $12.5\ e\,\text{Å}$ and $6.4\times10^8$ s for $13.5\ e\,\text{Å}$. A 4 % uncertainty in the dipole thus spans a factor of about three between its two ends, and the effect grows exponentially with the distance of extrapolation.

### 5. A bond whose geometry responds to the field

For the cubic model, the stationary points satisfy

$$V'=6Ws(1-s)-ME=0
\quad\Rightarrow\quad s_\pm=\frac{1\pm r}{2},\qquad r=\sqrt{1-\frac{2ME}{3W}} .$$

Since $V''=6W(1-2s)$ equals $+6Wr$ at $s_-$ and $-6Wr$ at $s_+$, the first is the minimum and the second the barrier top. Writing $V'=6W(s_+-s)(s-s_-)$ and using $s_+-s_-=r$, the barrier is

$$\Delta V=\int_{s_-}^{s_+}V'\,ds=6W\,\frac{r^3}{6}=W\left(1-\frac{2ME}{3W}\right)^{3/2}.$$

From $dr/dE=-M/(3Wr)$ follow

$$-\frac{d\Delta V}{dE}=-3Wr^2\frac{dr}{dE}=Mr,\qquad
\frac{d^2\Delta V}{dE^2}=-M\frac{dr}{dE}=\frac{M^2}{3Wr}>0 .$$

The barrier is convex in the field. As $E$ rises, the minimum and the barrier top approach each other, and the difference of their moments shrinks. At small field,

$$\Delta V\simeq W-ME+\frac{M^2E^2}{6W},$$

so the barrier falls nearly linearly for $ME\ll6W$. The lifetime sets a stricter condition, because the quadratic term enters its exponent divided by $k_BT$: $t_{BD}$ stays close to the straight line drawn from zero field only while $M^2E^2/6W\ll k_BT$. In the opposite direction, the barrier would vanish at $E=3W/2M$; the rate formula fails before that, once $\Delta V$ is no longer large compared with $k_BT$.

The thermal mean in the well differs slightly from the minimum. With $\delta=s-s_-$, the energy in the well is $V(s_-)+3Wr\delta^2-2W\delta^3$. The quadratic part gives the variance $\sigma^2=k_BT/(6Wr)$. To first order in the cubic term,

$$\langle\delta\rangle=\frac{2W}{k_BT}\langle\delta^4\rangle=\frac{2W}{k_BT}\,3\sigma^4=\frac{k_BT}{6Wr^2},
\qquad p_{\rm eff}\simeq M\left(r-\frac{k_BT}{6Wr^2}\right).$$

Both terms make $p_{\rm eff}$ fall as the field rises, so $\gamma$ is not constant in this model.

The calibration at 9 MV/cm gives $M=15.75\ e\,\text{Å}$. (A second solution near $M=45\ e\,\text{Å}$ leaves a barrier of only a few $k_BT$ and is excluded by the high-barrier assumption.) As a check, $ME=1.417$ eV, hence $r=\sqrt{1-2.834/9}=0.828$ and $Mr=13.03\ e\,\text{Å}$; the thermal correction of $0.03\ e\,\text{Å}$ brings this to 13.00. The numerical evaluation of the full averages gives:

| Field (MV/cm) | $p_{\rm eff}$ ($e\,$Å) | Barrier (eV) |
|---|---|---|
| 0 | 15.72 | 3.000 |
| 3 | 14.87 | 2.540 |
| 6 | 13.97 | 2.107 |
| 9 | 13.00 | 1.701 |

At the stress field, the slope of the logarithm of the numerically computed rate is 5.03 per MV/cm, in agreement with part 2. The projection, however, involves all fields in between:

$$\ln\frac{t(E_u)}{t(E_s)}=\int_{E_u}^{E_s}\gamma(E)\,dE>\gamma(E_s)\,(E_s-E_u),$$

because $\gamma(E)$ exceeds $\gamma(E_s)$ below the stress field. The barrier difference alone gives an exponent of $(2.107-1.701)/0.02585\approx15.7$, compared with 15.1 for the straight line. The full rate yields a lifetime factor of $6.29\times10^6$. Applied to the given 100 s, this is $6.29\times10^8$ s, or about 20 years, 1.77 times the linear projection.

This result shows the effect of the curvature; it is not a prediction for the film of part 4. The model with $W=3$ eV does not itself produce a life of 100 s at 9 MV/cm. For a zero-field well frequency of $10^{13}$ Hz, the 1.70 eV barrier gives $k\approx2.4\times10^{-16}\ \text{s}^{-1}$, and breaking 1 % of the bonds would take about $4\times10^{13}$ s. Matching 100 s at this frequency and broken fraction, with $p_{\rm eff}=13\ e\,\text{Å}$ at 9 MV/cm, requires $W\approx2.39$ eV. The barrier at the stress field is then about 1.01 eV, and the lifetime at 6 MV/cm is about 2.6 times the linear projection. The size of the correction therefore depends on $W$.

Within this model, a straight line drawn with the slope at the stress field therefore underestimates the lifetime at lower field. That conclusion rests on the same bond-breaking process governing failure over the whole range; a second process that takes over at low field could shorten the lifetime. For real SiO₂, 9 MV/cm is close to the intrinsic breakdown field of roughly 10 MV/cm, and tunnelling current is large there. Current-driven lifetime laws compete with the thermochemical one in this range and extrapolate differently, so none of these projections is a prediction for a real film. The value 5.0 per MV/cm is the local slope where $p_{\rm eff}=13\ e\,\text{Å}$, and using it elsewhere requires the dipole difference to stay constant.

## Calculated quantities

```
Temperature: 300 K
Thermal energy kB*T: 4.1419e-21 J = 0.02585 eV
Effective dipole: 13.0 e*angstrom = 2.0828e-28 C m
Field acceleration gamma: 5.0286e-08 m/V = 5.029 per MV/cm
Slope in decades: 2.184 decades per MV/cm
Lifetime factor for 1 MV/cm: 152.7
Barrier reduction for 1 MV/cm: 0.130 eV
gamma at 400 K, same dipole: 3.771 per MV/cm
Relative permittivity (model value): 3.9
Local-field factor: 1.9667
Bare dipole for the same gamma: 6.61 e*angstrom
gamma if 13 were the bare dipole: 9.89 per MV/cm
Stress field: 9.0 MV/cm
Use field: 6.0 MV/cm
Lifetime at stress field: 100 s
Exponent gamma*(E_stress-E_use): 15.086
Linear-law lifetime factor: 3.562e+06
Linear-law lifetime at use field: 3.562e+08 s = 11.3 years
Dipole 12.5 e*angstrom: gamma 4.835 per MV/cm
  lifetime at use field: 1.994e+08 s
Dipole 13.5 e*angstrom: gamma 5.222 per MV/cm
  lifetime at use field: 6.364e+08 s
Cubic model, zero-field barrier W: 3.0 eV
Cubic model, moment M: 15.747 e*angstrom
Cubic model at 0 MV/cm: effective dipole 15.72 e*angstrom
  barrier: 3.000 eV
Cubic model at 3 MV/cm: effective dipole 14.87 e*angstrom
  barrier: 2.540 eV
Cubic model at 6 MV/cm: effective dipole 13.97 e*angstrom
  barrier: 2.107 eV
Cubic model at 9 MV/cm: effective dipole 13.00 e*angstrom
  barrier: 1.701 eV
Cubic model, gamma at stress field by differences: 5.029 per MV/cm
Cubic model, same at 400 K: 3.768 per MV/cm
Cubic-model lifetime factor: 6.287e+06
Cubic-model lifetime at use field: 6.287e+08 s = 19.9 years
Ratio cubic-model to linear-law lifetime: 1.77
```
